# Escape-cone fraction of in-plane dipoles in a high-index LED: a numerical check

```python
"""
Top escape-cone fraction of in-plane dipoles in a semiconductor.
Result under test, with c = cos(critical angle) = sqrt(1 - (n_out/n)^2):
  in-plane dipoles   eta_par  = (4 - 3c - c^3)/8
  vertical dipole    eta_perp = (1-c)^2 (2+c)/4
  isotropic emitter  eta_iso  = (1-c)/2
  ratio eta_par/eta_iso = (4 + c + c^2)/4, close to 3/2 for large n.
n: semiconductor index, n_out: index above the surface, u = cos(theta).
Interface reflections are neglected in these formulas and sized separately.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def cos_critical(n, n_out=1.0):
    return np.sqrt(1 - (n_out / n) ** 2)


def eta_par(c):
    return (4 - 3 * c - c ** 3) / 8


def eta_perp(c):
    return (1 - c) ** 2 * (2 + c) / 4


def eta_iso(c):
    return (1 - c) / 2


def gauss(a, b, order):
    x, w = np.polynomial.legendre.leggauss(order)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def radiated(dipole, u_low, u_high):
    """Integral of |n x d|^2 over the directions u_low < cos(theta) < u_high."""
    u, w = gauss(u_low, u_high, 24)
    phi = 2 * np.pi * np.arange(48) / 48
    uu, pp = np.meshgrid(u, phi, indexing="ij")
    s = np.sqrt(1 - uu ** 2)
    direction = np.stack([s * np.cos(pp), s * np.sin(pp), uu], axis=-1)
    field = np.cross(direction, np.asarray(dipole, dtype=complex))
    power = np.sum(np.abs(field) ** 2, axis=-1)
    return np.sum(w[:, None] * power) * 2 * np.pi / 48


def cone_fraction(dipole, c):
    return radiated(dipole, c, 1.0) / radiated(dipole, -1.0, 1.0)


# ---- tests of the closed forms against the vector definition ----
x_dip, y_dip, z_dip = np.eye(3)
assert abs(radiated(x_dip, -1, 1) - 8 * np.pi / 3) < 1e-10
for n_test in (1.3, 2.0, 3.5, 6.0):
    c_test = cos_critical(n_test)
    for azimuth in (0.0, 0.4, 1.1, 2.5):
        d = [np.cos(azimuth), np.sin(azimuth), 0]
        assert abs(cone_fraction(d, c_test) - eta_par(c_test)) < 1e-11
    circular = np.array([1, 1j, 0]) / np.sqrt(2)
    assert abs(cone_fraction(circular, c_test) - eta_par(c_test)) < 1e-11
    assert abs(cone_fraction(z_dip, c_test) - eta_perp(c_test)) < 1e-11
    mean = np.mean([cone_fraction(d, c_test) for d in (x_dip, y_dip, z_dip)])
    assert abs(mean - eta_iso(c_test)) < 1e-11
    ratio_num = cone_fraction(x_dip, c_test) / mean
    assert abs(ratio_num - (4 + c_test + c_test ** 2) / 4) < 1e-9
    # the remainder of the large-index expansion is of order n^-4
    assert abs(ratio_num - 1.5 + 3 / (8 * n_test ** 2)) < 0.1 / n_test ** 4

# ---- device parameters (rough typical values, InGaAs/GaAs LED) ----
n = 3.5
wavelength_nm = 980.0
current_mA = 20.0
internal_eff = 0.9
depth_nm = 200.0
splitting_meV = 60.0
sheet_density_cm2 = 1.0e12
mass_e, mass_h = 0.065, 0.2
reabsorb = 0.3

c = cos_critical(n)
par, perp, iso = eta_par(c), eta_perp(c), eta_iso(c)
ratio = par / iso
photon_eV = const.h * const.c / (wavelength_nm * 1e-9) / const.e
generated_mW = internal_eff * current_mA * photon_eV


# ---- surface reflection: tangential-field coefficients ----
def surface(u, n_in, n_out):
    """Reflection r and power transmission T for s and p waves."""
    kz_in = n_in * u
    kz_out = np.sqrt(n_out ** 2 - n_in ** 2 * (1 - u ** 2) + 0j)
    result = []
    for y_in, y_out in ((kz_in, kz_out),
                        (n_in ** 2 / kz_in, n_out ** 2 / kz_out)):
        r = (y_in - y_out) / (y_in + y_out)
        t = 1 + r
        result.append((r, np.real(y_out) / y_in * np.abs(t) ** 2))
    return result


u_cone, w_cone = gauss(c, 1.0, 400)
u_tir, w_tir = gauss(0.0, c, 400)
u_all = np.concatenate([u_tir, u_cone])
w_all = np.concatenate([w_tir, w_cone])
(_, Ts_tir), (_, Tp_tir) = surface(u_tir, n, 1.0)
assert max(np.max(np.abs(Ts_tir)), np.max(np.abs(Tp_tir))) < 1e-9
(_, Ts), (_, Tp) = surface(u_cone, n, 1.0)
assert min(Ts.min(), Tp.min()) > 0
par_fresnel = 3 / 8 * np.sum(w_cone * (Ts + u_cone ** 2 * Tp))
iso_fresnel = 1 / 4 * np.sum(w_cone * (Ts + Tp))
normal_T = surface(np.array([1.0]), n, 1.0)[0][1][0]
assert abs(par_fresnel / iso_fresnel - ratio) < 0.02


def emission_rate(depth, n_out=1.0):
    """In-plane dipole: total rate relative to the unbounded medium,
    and the power sent downward in the same unit."""
    (rs, _), (rp, _) = surface(u_all, n, n_out)
    phase = np.exp(4j * np.pi * n * depth / wavelength_nm * u_all)
    rate = 1 + 0.75 * np.sum(
        w_all * np.real((rs + u_all ** 2 * rp) * phase))
    down = 3 / 8 * np.sum(w_all * (np.abs(1 + rs * phase) ** 2
                                   + u_all ** 2 * np.abs(1 + rp * phase) ** 2))
    return rate, down


for depth in (50.0, 200.0, 430.0):
    rate, down = emission_rate(depth)
    assert abs(rate - down - par_fresnel) < 1e-6
# a dipole lying on a near-perfect mirror is cancelled by its image
assert abs(emission_rate(0.0, n_out=1e5)[0]) < 1e-2
rate_here = emission_rate(depth_nm)[0]
rate_scan = [emission_rate(d)[0] for d in np.arange(100.0, 501.0, 5.0)]

# ---- zone-centre dipole direction from the valence-band angular momentum ----
Lz = np.diag([1.0, 0.0, -1.0])
Lplus = np.sqrt(2) * np.diag([1.0, 1.0], 1)
Sz = np.diag([0.5, -0.5])
Splus = np.array([[0.0, 1.0], [0.0, 0.0]])
LS = np.kron(Lz, Sz) + 0.5 * (np.kron(Lplus, Splus.T)
                              + np.kron(Lplus.T, Splus))
Jz = np.kron(Lz, np.eye(2)) + np.kron(np.eye(3), Sz)
values, states = np.linalg.eigh(10 * LS + Jz)


def vertical_share(m_j):
    index = np.argmin(np.abs(values - (5 + m_j)))
    assert abs(values[index] - (5 + m_j)) < 1e-9
    return np.sum(states[2:4, index] ** 2)   # orbital m = 0 is the z orbital


z_hh, z_lh = vertical_share(1.5), vertical_share(0.5)
assert abs(z_hh) < 1e-12 and abs(z_lh - 2 / 3) < 1e-12


# ---- light-hole admixture: Fermi filling, band mixing neglected ----
def light_hole_ratio(temperature, density_cm2):
    """Light-hole to heavy-hole emission rate, k-conserving transitions."""
    kT = const.k * temperature
    dos = const.m_e * kT / (np.pi * const.hbar ** 2) * 1e-4
    gap = splitting_meV * 1e-3 * const.e / kT
    xe = np.log(np.expm1(density_cm2 / (mass_e * dos)))
    target = density_cm2 / (mass_h * dos)
    xh = brentq(lambda x: np.log1p(np.exp(x)) + np.log1p(np.exp(x - gap))
                - target, -40, 40, xtol=1e-12)

    def overlap(shift):
        return quad(lambda t: 1 / (1 + np.exp(t - xe))
                    / (1 + np.exp(t * mass_e / mass_h + shift - xh)),
                    0, 60, epsabs=0, epsrel=1e-9, limit=200)[0]
    return overlap(gap) / overlap(0.0), np.exp(-gap)


dilute, boltz = light_hole_ratio(300.0, 1e8)
assert abs(dilute / boltz - 1) < 1e-2
mixture = {}
for T in (300.0, 360.0):
    lh, boltz = light_hole_ratio(T, sheet_density_cm2)
    z_part = z_lh * lh / (1 + lh)
    mixture[T] = (lh, boltz, z_part, (1 - z_part) * par + z_part * perp)

# ---- photon recycling: each reabsorbed photon gets another chance ----
again = internal_eff * reabsorb * (1 - par)
recycling = 1 / (1 - again)
chance, total = 1.0, 0.0
for _ in range(200):
    total += chance * par
    chance *= (1 - par) * reabsorb * internal_eff
assert abs(total / par - recycling) < 1e-12

# ---- printed results ----
print(f"semiconductor index n = {n:.2f}, air above")
print(f"sin(critical angle) = {1/n:.6f}")
print(f"critical angle = {np.degrees(np.arccos(c)):.3f} deg")
print(f"c = cos(critical angle) = {c:.6f}")
print(f"c^2 = {c**2:.6f}, c^3 = {c**3:.6f}")
print(f"in-plane fraction, formula = {par:.6f} ({100*par:.3f} %)")
print(f"in-plane fraction, quadrature = {cone_fraction(x_dip, c):.6f}")
print(f"isotropic fraction = {iso:.6f} ({100*iso:.3f} %)")
print(f"vertical-dipole fraction = {perp:.6f} ({100*perp:.4f} %)")
print(f"ratio in-plane/isotropic = {ratio:.5f}")
print(f"ratio from 3/2 - 3/(8 n^2) = {1.5 - 3/(8*n**2):.5f}")
print(f"shortfall of ratio below 3/2 = {100*(1-ratio/1.5):.2f} %")
print(f"wavelength = {wavelength_nm:.0f} nm, photon = {photon_eV:.4f} eV")
print(f"current = {current_mA:.0f} mA, internal eff. = {internal_eff:.2f}")
print(f"generated optical power = {generated_mW:.2f} mW")
print(f"power into top cone, in-plane = {generated_mW*par:.3f} mW")
print(f"power into top cone, isotropic = {generated_mW*iso:.3f} mW")
print(f"normal-incidence transmission = {normal_T:.4f}")
print(f"in-plane fraction with Fresnel loss = {par_fresnel:.6f}")
print(f"isotropic fraction with Fresnel loss = {iso_fresnel:.6f}")
print(f"mean cone transmission, in-plane = {par_fresnel/par:.4f}")
print(f"ratio with Fresnel loss = {par_fresnel/iso_fresnel:.5f}")
print(f"transmitted top power, in-plane = {generated_mW*par_fresnel:.3f} mW")
print(f"well depth = {depth_nm:.0f} nm, relative rate = {rate_here:.4f}")
print(f"escape with reflection and rate = {par_fresnel/rate_here:.6f}")
print(f"relative rate, depths 100-500 nm = {min(rate_scan):.4f}"
      f" to {max(rate_scan):.4f}")
print(f"zone-centre vertical share: heavy hole {abs(z_hh):.4f}, light hole {z_lh:.4f}")
print(f"hole splitting = {splitting_meV:.0f} meV,"
      f" sheet density = {sheet_density_cm2:.1e} cm^-2")
print(f"in-plane masses: electron {mass_e:.3f}, holes {mass_h:.2f} m_e")
for T, (lh, boltz, z_part, mixed) in mixture.items():
    print(f"{T:.0f} K: LH/HH emission = {lh:.4f}, Boltzmann = {boltz:.4f}")
    print(f"{T:.0f} K: vertical share = {z_part:.4f},"
          f" cone fraction = {mixed:.6f}, ratio = {mixed/iso:.4f}")
print(f"reabsorption probability = {reabsorb:.2f},"
      f" recycling factor = {recycling:.4f}")
for n_alt in (3.4, 3.6):
    c_alt = cos_critical(n_alt)
    print(f"n = {n_alt:.1f}: in-plane fraction = {eta_par(c_alt):.6f},"
          f" ratio = {eta_par(c_alt)/eta_iso(c_alt):.5f}")
c_enc = cos_critical(n, 1.5)
print(f"encapsulant index 1.5: in-plane fraction = {eta_par(c_enc):.6f},"
      f" ratio = {eta_par(c_enc)/eta_iso(c_enc):.5f}")
print("all tests passed")
```

Printed output:

```
semiconductor index n = 3.50, air above
sin(critical angle) = 0.285714
critical angle = 16.602 deg
c = cos(critical angle) = 0.958315
c^2 = 0.918367, c^3 = 0.880085
in-plane fraction, formula = 0.030621 (3.062 %)
in-plane fraction, quadrature = 0.030621
isotropic fraction = 0.020843 (2.084 %)
vertical-dipole fraction = 0.001285 (0.1285 %)
ratio in-plane/isotropic = 1.46917
ratio from 3/2 - 3/(8 n^2) = 1.46939
shortfall of ratio below 3/2 = 2.06 %
wavelength = 980 nm, photon = 1.2651 eV
current = 20 mA, internal eff. = 0.90
generated optical power = 22.77 mW
power into top cone, in-plane = 0.697 mW
power into top cone, isotropic = 0.475 mW
normal-incidence transmission = 0.6914
in-plane fraction with Fresnel loss = 0.020556
isotropic fraction with Fresnel loss = 0.014079
mean cone transmission, in-plane = 0.6713
ratio with Fresnel loss = 1.46002
transmitted top power, in-plane = 0.468 mW
well depth = 200 nm, relative rate = 1.0308
escape with reflection and rate = 0.019941
relative rate, depths 100-500 nm = 0.8400 to 1.1010
zone-centre vertical share: heavy hole 0.0000, light hole 0.6667
hole splitting = 60 meV, sheet density = 1.0e+12 cm^-2
in-plane masses: electron 0.065, holes 0.20 m_e
300 K: LH/HH emission = 0.1299, Boltzmann = 0.0982
300 K: vertical share = 0.0767, cone fraction = 0.028373, ratio = 1.3613
360 K: LH/HH emission = 0.1789, Boltzmann = 0.1446
360 K: vertical share = 0.1012, cone fraction = 0.027653, ratio = 1.3268
reabsorption probability = 0.30, recycling factor = 1.3545
n = 3.4: in-plane fraction = 0.032450, ratio = 1.46732
n = 3.6: in-plane fraction = 0.028943, ratio = 1.47087
encapsulant index 1.5: in-plane fraction = 0.068990, ratio = 1.42996
all tests passed
```
